**Hartree shift and self-consistency in a film between grounded walls**

The program tests the potential of a sine-squared electron density and the resulting level shift cW, with c = 1/12 + 5/(8π²) and W = 4πNL/κ in atomic units. N is the sheet density, L the film thickness, κ the dielectric constant, and S the second-order perturbation sum. It asserts that the potential and its matrix elements agree with Green-function quadrature. An iterated finite-difference solver must reproduce the first-order slope, its exact value on coarse grids, and the curvature −3S of the self-consistent level, against −S after a single potential step. A layered Poisson solve must give the constant shift caused by equal insulators. For L = 3 nm, κ = 12, mass 0.9 mₑ and N = 10¹² cm⁻², the output shows a first-order shift of 0.006635 eV and a self-consistent shift 0.25 % smaller. It also sizes neglected effects, several of which are comparable to or larger than the Hartree shift.

## Program and output

```python
# Result under test: electrons with density n(z) = (2N/L) sin^2(pi z/L) between
# hard walls at z = 0 and z = L, both held at zero potential, feel the energy
#   U(z) = (4 pi N/(kappa L)) [ z(L-z)/2 + L^2/(2 pi^2) sin^2(pi z/L) ],
# and the lowest level shifts to first order by c*W, with W = 4 pi N L/kappa and
# c = 1/12 + 5/(8 pi^2). The self-consistent level has the next term -3S, where
# S = sum_k |<k|U|1>|^2/(E_k - E_1); one frozen-potential step gives only -S.
# Atomic units inside. N: sheet density, L: film thickness, kappa: dielectric
# constant, mass: confinement mass, E1: lowest level of the empty film.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq
from scipy.special import digamma, expit

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR
PER_CM2 = 1e4 * BOHR**2
FIELD_MV_CM = HARTREE / BOHR / 1e8
pi = np.pi

# Rough round parameters of a double-gate thin-body transistor
L_nm, kappa, mass, N_cm2 = 3.0, 12.0, 0.9, 1e12
L, N = L_nm * NM, N_cm2 * PER_CM2
E1 = pi**2 / (2 * mass * L**2)
W = 4 * pi * N * L / kappa
g = W / E1
c = 1 / 12 + 5 / (8 * pi**2)
first_order = c * W


def density(z):
    return 2 * N / L * np.sin(pi * z / L)**2


def potential_formula(z):
    return 4 * pi * N / (kappa * L) * (
        z * (L - z) / 2 + L**2 / (2 * pi**2) * np.sin(pi * z / L)**2)


def potential_green(z):
    """Potential by quadrature of the grounded-wall Green function."""
    left = quad(lambda s: s * density(s), 0, z, epsabs=0, epsrel=1e-11)[0]
    right = quad(lambda s: (L - s) * density(s), z, L,
                 epsabs=0, epsrel=1e-11)[0]
    return 4 * pi / (kappa * L) * ((L - z) * left + z * right)


# Potential, wall slope and matrix elements against quadrature
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = L * (nodes + 1) / 2, L * weights / 2
U_green = np.array([potential_green(z) for z in nodes])
assert np.allclose(U_green, potential_formula(nodes), rtol=1e-8, atol=0)
wall_slope = 2 * pi * N / kappa
near_wall = 1e-3 * L
assert abs(potential_green(near_wall) / near_wall / wall_slope - 1) < 1e-5


def u_coefficient(k):
    """Minus pi^2 <k|U|1>/W for k > 1."""
    if k % 2 == 0:
        return 0.0
    return 4 * k / (k**2 - 1)**2 + (1 / 8 if k == 3 else 0.0)


def state(k, z):
    return np.sqrt(2 / L) * np.sin(k * pi * z / L)


first_quad = np.sum(weights * state(1, nodes)**2 * U_green)
assert abs(first_quad / first_order - 1) < 1e-8
for k in range(2, 10):
    element = np.sum(weights * state(k, nodes) * state(1, nodes) * U_green)
    assert abs(element + W * u_coefficient(k) / pi**2) < 1e-8 * W

# Same first-order shift from SI constants, in eV
shift_SI = c * const.e * (N_cm2 * 1e4) * (L_nm * 1e-9) / (const.epsilon_0 * kappa)
assert abs(shift_SI / (first_order * HARTREE) - 1) < 1e-7

series = sum(u_coefficient(k)**2 / (k**2 - 1) for k in range(3, 200, 2))
S = W**2 / E1 * series / pi**4


def poisson_grid(n_grid, h):
    """Three-point Poisson solve with zero potential at both walls."""
    bands = np.vstack([np.full(n_grid.size, -1.0), np.full(n_grid.size, 2.0)])
    bands[0, 0] = 0.0
    return solveh_banded(bands, 4 * pi * n_grid * h**2 / kappa)


def self_consistent(sheet, intervals):
    """Return level after each step, energy per electron, number of steps."""
    h = L / intervals
    diagonal = np.full(intervals - 1, 1 / (mass * h**2))
    off = np.full(intervals - 2, -1 / (2 * mass * h**2))
    U = np.zeros(intervals - 1)
    scale = 4 * pi * sheet * L / kappa
    levels = []
    for step in range(80):
        energy, vector = eigh_tridiagonal(diagonal + U, off, select="i",
                                          select_range=(0, 0))
        levels.append(energy[0])
        weight = vector[:, 0]**2 / np.sum(vector[:, 0]**2)
        U_new = poisson_grid(sheet * weight / h, h)
        if np.max(np.abs(U_new - U)) < 1e-9 * scale:
            return levels, energy[0] - 0.5 * np.sum(weight * U), step
        U = U_new
    raise AssertionError("self-consistency not reached")


def slope_and_curvature(intervals):
    """Expansion in N at N -> 0: self-consistent, one-step, energy/electron."""
    low = 0.05 * N
    rows = []
    for sheet in (low, 2 * low):
        levels, energy_per_electron, _ = self_consistent(sheet, intervals)
        rows.append((np.array([levels[-1], levels[1], energy_per_electron])
                     - levels[0]) / sheet)
    return 2 * rows[0] - rows[1], (rows[1] - rows[0]) / low


slopes, curvatures = slope_and_curvature(200)
assert np.allclose(slopes * N / first_order, [1, 1, 0.5], rtol=1e-4)
curvature_ratios = curvatures * N**2 / S
assert np.allclose(curvature_ratios, [-3, -1, -1], rtol=0.01)

# Exact first-order coefficient on a grid of M intervals
grid_rows = []
for M in (10, 20, 40):
    c_grid = 1 / 12 - 1 / (12 * M**2) + 5 / (8 * M**2 * np.sin(pi / M)**2)
    c_solver = slope_and_curvature(M)[0][0] * N / W
    assert abs(c_solver / c_grid - 1) < 1e-6
    grid_rows.append((M, c_solver, c_grid, 100 * (c_solver / c - 1)))
assert abs((grid_rows[2][1] - c) * 8 * 40**2 - 1) < 0.02

# Density sweep on a fine grid
sweep = []
for factor in (0.1, 1.0, 10.0):
    levels, _, steps = self_consistent(factor * N, 1000)
    shift = levels[-1] - levels[0]
    deviation = shift / (factor * first_order) - 1
    predicted = -3 * S * factor / first_order
    sweep.append((factor * N_cm2, factor * first_order * HARTREE,
                  shift * HARTREE, 100 * deviation, 100 * predicted, steps))
    assert deviation < 0
    if factor <= 1:
        assert abs(deviation / predicted - 1) < 0.05
assert abs(sweep[-1][3]) < 5

# Equal insulators outside the film: layered Poisson solve
t_nm, kappa_ins = 1.0, 4.0
t_ins = t_nm * NM
p, M = 50, 200
h = L / M
spacing = np.r_[np.full(p, t_ins / p), np.full(M, h), np.full(p, t_ins / p)]
dielectric = np.r_[np.full(p, kappa_ins), np.full(M, kappa), np.full(p, kappa_ins)]
link = dielectric / spacing
matrix = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
          - np.diag(link[1:-1], -1))
film_density = density(np.arange(1, M) * h)
source = np.zeros(link.size - 1)
source[p:p + M - 1] = 4 * pi * film_density * h
layered = np.linalg.solve(matrix, source)[p:p + M - 1]
insulator_shift = 2 * pi * N * t_ins / kappa_ins
assert np.allclose(layered - poisson_grid(film_density, h), insulator_shift,
                   rtol=1e-7)

# Neglected effects, for the same film
T = 300.0
kT = const.k * T / const.e / HARTREE
m_plane, valleys = 0.2, 2
dos = 2 * valleys * m_plane / (2 * pi)
eta = np.log(np.expm1(N / (dos * kT)))
base = np.log1p(np.exp(eta))
second_subband = np.log1p(np.exp(eta - 3 * E1 / kT)) / base
m_other, valleys_other = 0.2, 4
m_dos_other = np.sqrt(0.2 * 0.9)
E1_other = pi**2 / (2 * m_other * L**2)
other_valleys = (valleys_other * m_dos_other / (valleys * m_plane)
                 * np.log1p(np.exp(eta - (E1_other - E1) / kT)) / base)

barrier_eV, m_barrier = 3.0, 0.5
barrier = barrier_eV / HARTREE


def matching(E):
    k_in = np.sqrt(2 * mass * E)
    k_out = np.sqrt(2 * m_barrier * (barrier - E))
    return (k_in / mass * np.sin(k_in * L / 2)
            - k_out / m_barrier * np.cos(k_in * L / 2))


E1_finite = brentq(matching, 1e-3 * E1, E1, xtol=1e-15)
decay = np.sqrt(2 * m_barrier * (barrier - E1_finite))
L_effective = L + 2 * m_barrier / (mass * decay)
assert abs(E1_finite / (pi**2 / (2 * mass * L_effective**2)) - 1) < 0.01
tunnel_factor = np.exp(-2 * decay * t_ins)

step_nm = 0.2
thickness_change = E1 * ((L_nm / (L_nm - step_nm))**2 - 1)


def image_energy(x):
    """Self-energy of one charge at z = xL between grounded metal walls."""
    return (digamma(x) + digamma(1 - x) + 2 * np.euler_gamma) / (4 * kappa * L)


count = np.arange(1, 100001)
x_test = 0.3
image_sum = (np.sum(2 / count - 1 / (count - x_test) - 1 / (count + x_test))
             - 1 / x_test) / (4 * kappa * L)
assert abs(image_sum / image_energy(x_test) - 1) < 1e-7
image_mean = quad(lambda x: 2 * np.sin(pi * x)**2 * image_energy(x), 0, 1)[0]

# Exchange at zero in-plane momentum for a thin sheet at midplane, gated, at T
q_max = np.sqrt(2 * m_plane * kT * 60)
exchange = -quad(lambda q: np.tanh(q * L / 2)
                 * expit(eta - q**2 / (2 * m_plane * kT)), 0, q_max)[0] / kappa
assert 0 < -exchange < W / (4 * 2 * valleys)

print(f"film thickness L = {L_nm:.1f} nm = {10 * L_nm:.0f} angstrom")
print(f"dielectric constant = {kappa:.0f}, confinement mass = {mass:.1f} m_e")
print(f"sheet density N = {N_cm2:.1e} cm^-2")
print(f"empty-film level E1 = {E1 * HARTREE:.5f} eV")
print(f"gap to second level = {3 * E1 * HARTREE:.5f} eV")
print(f"energy scale W = {W * HARTREE:.5f} eV")
print(f"coupling g = W/E1 = {g:.4f} (no unit)")
print(f"coefficient c = {c:.6f} (no unit)")
print(f"midplane potential energy = {potential_formula(L / 2) * HARTREE:.6f} eV")
print(f"first-order shift, formula = {first_order * HARTREE:.6f} eV")
print(f"first-order shift, quadrature = {first_quad * HARTREE:.6f} eV")
print(f"first-order shift, converted = {first_order:.4e} hartree")
print(f"first-order Hartree energy per electron = {first_order * HARTREE / 2:.6f} eV")
print(f"series sum u_k^2/(k^2-1) = {series:.6f} (no unit)")
print(f"second-order sum S = {S * HARTREE:.3e} eV")
print(f"3S/(c W g) = {3 * S / (first_order * g):.6f} (no unit)")
print("curvature/S: self-consistent, one step, energy per electron = "
      + ", ".join(f"{value:.3f}" for value in curvature_ratios))
for M_row, c_solver, c_grid, error in grid_rows:
    print(f"M = {M_row}: solver c = {c_solver:.6f}, grid law = {c_grid:.6f}, "
          f"error = {error:.4f} %")
for sheet, first, shift, deviation, predicted, steps in sweep:
    print(f"N = {sheet:.0e} cm^-2: first order {first:.7f} eV, "
          f"self-consistent {shift:.7f} eV")
    print(f"  deviation {deviation:.4f} %, second-order prediction "
          f"{predicted:.4f} %, potential updates {steps}")
print(f"field at wall = {wall_slope * FIELD_MV_CM:.4f} MV/cm")
print(f"insulator: thickness {t_nm:.1f} nm, dielectric constant {kappa_ins:.0f}")
print(f"field in insulator = {wall_slope * kappa / kappa_ins * FIELD_MV_CM:.4f} MV/cm")
print(f"constant shift from insulators = {insulator_shift * HARTREE:.5f} eV")
print(f"temperature = {T:.0f} K, kT = {kT * HARTREE:.5f} eV")
print(f"in-plane mass = {m_plane:.1f} m_e, valleys = {valleys}")
print(f"second/first subband population = {second_subband:.5f}")
print(f"other valleys: number {valleys_other}, confinement mass {m_other:.1f} m_e, "
      f"in-plane mass {m_dos_other:.3f} m_e")
print(f"other valleys: level = {E1_other * HARTREE:.5f} eV, "
      f"relative population = {other_valleys:.5f}")
print(f"barrier = {barrier_eV:.1f} eV, barrier mass = {m_barrier:.1f} m_e")
print(f"level change from finite barrier = {(E1_finite - E1) * HARTREE:.5f} eV")
print(f"tunnelling factor through insulator = {tunnel_factor:.2e}")
print(f"level change if film is {step_nm:.1f} nm thinner = "
      f"{thickness_change * HARTREE:.5f} eV")
print(f"mean image energy, metal at walls = {image_mean * HARTREE:.5f} eV")
print(f"exchange estimate, midplane sheet = {exchange * HARTREE:.5f} eV")
print("verified")
```

Output:

```
film thickness L = 3.0 nm = 30 angstrom
dielectric constant = 12, confinement mass = 0.9 m_e
sheet density N = 1.0e+12 cm^-2
empty-film level E1 = 0.04642 eV
gap to second level = 0.13927 eV
energy scale W = 0.04524 eV
coupling g = W/E1 = 0.9745 (no unit)
coefficient c = 0.146659 (no unit)
midplane potential energy = 0.007947 eV
first-order shift, formula = 0.006635 eV
first-order shift, quadrature = 0.006635 eV
first-order shift, converted = 2.4381e-04 hartree
first-order Hartree energy per electron = 0.003317 eV
series sum u_k^2/(k^2-1) = 0.012261 (no unit)
second-order sum S = 5.549e-06 eV
3S/(c W g) = 0.002575 (no unit)
curvature/S: self-consistent, one step, energy per electron = -3.001, -1.001, -1.000
M = 10: solver c = 0.147951, grid law = 0.147951, error = 0.8808 %
M = 20: solver c = 0.146974, grid law = 0.146974, error = 0.2148 %
M = 40: solver c = 0.146737, grid law = 0.146737, error = 0.0534 %
N = 1e+11 cm^-2: first order 0.0006635 eV, self-consistent 0.0006633 eV
  deviation -0.0250 %, second-order prediction -0.0251 %, potential updates 3
N = 1e+12 cm^-2: first order 0.0066345 eV, self-consistent 0.0066179 eV
  deviation -0.2511 %, second-order prediction -0.2509 %, potential updates 4
N = 1e+13 cm^-2: first order 0.0663454 eV, self-consistent 0.0646674 eV
  deviation -2.5291 %, second-order prediction -2.5090 %, potential updates 6
field at wall = 0.0754 MV/cm
insulator: thickness 1.0 nm, dielectric constant 4
field in insulator = 0.2262 MV/cm
constant shift from insulators = 0.02262 eV
temperature = 300 K, kT = 0.02585 eV
in-plane mass = 0.2 m_e, valleys = 2
second/first subband population = 0.00514
other valleys: number 4, confinement mass 0.2 m_e, in-plane mass 0.424 m_e
other valleys: level = 0.20891 eV, relative population = 0.00890
barrier = 3.0 eV, barrier mass = 0.5 m_e
level change from finite barrier = -0.00505 eV
tunnelling factor through insulator = 3.87e-06
level change if film is 0.2 nm thinner = 0.00687 eV
mean image energy, metal at walls = -0.03676 eV
exchange estimate, midplane sheet = -0.00258 eV
verified
```
